# Comment on a Beam Calculation of Film Stress from Wafer Bow

**The argument under comment.** An aluminium nitride film of thickness $h_f=1.0$ µm is sputtered on a (100) silicon wafer of thickness $h=725$ µm and radius $R=100$ mm. The bow, the height difference between centre and edge, changes by $w_0=90$ µm, and the wafer becomes concave on the film side. The argument then runs:

1. Imagine a strip of the wafer cut along [100]. The film pulls on its top face and bends it like a beam.
2. The stiffness of a beam is set by Young's modulus along its axis, here $E=130.4$ GPa.
3. Hence $\sigma=Eh^2\kappa/(6h_f)$, where $\kappa$ is the change of curvature. The result is 205.6 MPa, below the chosen limit of 250 MPa, and the film is accepted.

The measurement, the geometry and the value of $E$ are not in dispute. The question is whether step 2 names the right modulus for a film that pulls equally in all in-plane directions, and if not, how far the stress is off and whether the film still passes.

## What the balance of forces requires

Let $z$ be measured from the midplane of the wafer towards the film, and count $\sigma$ positive in tension and $\kappa$ positive when the wafer is concave on the film side. The film is uniform and thin, $h_f\ll h$, the wafer is free, deflections are small and the material is linearly elastic. The film carries a force $F=\sigma h_f$ per unit length in every in-plane direction.

The wafer bends to $w=\kappa(x^2+y^2)/2$. Lines normal to the midplane stay normal to it, so a point at height $z$ is displaced sideways by $-z\,\partial w/\partial x$, and likewise along $y$. With a uniform midplane strain $\varepsilon_0$ added, the strain is the same along $x$ and $y$:

$$\varepsilon(z)=\varepsilon_0-\kappa z .$$

Let $M$ be the ratio of stress to strain in this equibiaxial state, so that the wafer stress is $M(\varepsilon_0-\kappa z)$. No outside force acts, so the total force across a section vanishes. The term odd in $z$ integrates to zero, which leaves

$$F+M\varepsilon_0h=0 .$$

The total moment about the midplane vanishes too. The film acts at $z=h/2$, and $\int z^2dz=h^3/12$ over the wafer:

$$F\frac h2-M\kappa\frac{h^3}{12}=0
\quad\Rightarrow\quad \kappa=\frac{6F}{Mh^2},\qquad
\sigma=\frac{Mh^2\kappa}{6h_f}. \tag{1}$$

This is Stoney's equation. It has the form used in the argument, but the modulus is that of a plate strained equally in two directions. Within about one wafer thickness of the rim the stress is three-dimensional, a small region when $h\ll R$.

## The two moduli of silicon

Take $x,y,z$ along the cube axes, with $z$ normal to the wafer. In these axes the surface is (001), which is equivalent to (100), and the directions [100] and [110] lie in it. Hooke's law for a cubic crystal reads $\sigma_x=C_{11}\varepsilon_x+C_{12}(\varepsilon_y+\varepsilon_z)$, and cyclically. The faces of the wafer are free, so $\sigma_z=0$.

*Equal strains, $\varepsilon_x=\varepsilon_y=\varepsilon$.* The condition $\sigma_z=0$ gives $C_{11}\varepsilon_z+2C_{12}\varepsilon=0$, so $\varepsilon_z=-2(C_{12}/C_{11})\varepsilon$. Inserting this in $\sigma_x$,

$$M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}
=\frac{C_{11}^2+C_{11}C_{12}-2C_{12}^2}{C_{11}} .$$

*Tension along $x$ alone.* Now $\sigma_y=\sigma_z=0$, and by symmetry $\varepsilon_y=\varepsilon_z=-\nu\varepsilon_x$. The condition $\sigma_y=0$ reads $C_{12}-\nu(C_{11}+C_{12})=0$, hence

$$\nu=\frac{C_{12}}{C_{11}+C_{12}},\qquad
E=C_{11}-2\nu C_{12}=\frac{C_{11}^2+C_{11}C_{12}-2C_{12}^2}{C_{11}+C_{12}} .$$

The numerators agree, so the ratio is simple:

$$\frac EM=\frac{C_{11}}{C_{11}+C_{12}}=1-\nu. \tag{2}$$

With the rough values $C_{11}=166$ GPa and $C_{12}=64$ GPa, $\nu=64/230=0.278$ and $M=166+64-2\cdot64^2/166=180.7$ GPa. The beam form therefore returns $1-\nu=0.722$ of the stress: it is 27.8 percent low relative to the correct value. Neither the bow nor the thicknesses enter this ratio.

## Does the direction of the strip matter?

One might object that [100] is the softest in-plane direction, and that another strip would give another answer. For the beam form it would. For $M$ it does not. An equibiaxial stress has the same components in any in-plane axes. In the cube axes it produces equal strains and no shear, and such a strain also looks the same in all in-plane axes. One number $M$ thus serves every direction on a (100) wafer.

The direction [110] shows how this fits with a strongly varying Young's modulus. A tension $\sigma$ along [110] has the cube-axis components $\sigma_x=\sigma_y=\sigma_{xy}=\sigma/2$. The equal normal stresses give the strain $\sigma/(2M)$ in every in-plane direction. The shear stress gives the shear angle $\sigma/(2C_{44})$, half of which adds to the strain along [110] and subtracts from the strain across it. Therefore

$$\frac1{E_{110}}=\frac1{2M}+\frac1{4C_{44}},\qquad
\frac{\nu_{110}}{E_{110}}=\frac1{4C_{44}}-\frac1{2M}.$$

Subtracting the second from the first gives $(1-\nu_{110})/E_{110}=1/M$. With $C_{44}=80$ GPa, $E_{110}=169.7$ GPa and $\nu_{110}=0.061$. The stiffer direction has the smaller Poisson ratio, and the quotient $E/(1-\nu)$ is again $M$.

The size of the error thus depends on which Young's modulus is misused. With $E_{110}$ in the beam form the stress is 6.1 percent low, not 28. Mixing directions, as in $E_{110}/(1-\nu_{100})$, gives about 235 GPa, which is not the biaxial modulus.

## Where the missing curvature goes

The beam picture leaves out the pull across the strip. To see its effect, let the film carry different forces $F_x=\sigma_xh_f$ and $F_y=\sigma_yh_f$ along the two cube axes. The wafer stress along $x$ is linear in $z$, say $a+bz$. Force balance gives $ah=-F_x$, and moment balance gives $bh^3/12=-F_xh/2$. Hence

$$\sigma^{\rm wafer}_x=-\frac{F_x}{h}\left(1+\frac{6z}{h}\right),$$

and the same with $F_y$ along $y$. The strain along $x$ is $(\sigma_x^{\rm wafer}-\nu\sigma_y^{\rm wafer})/E$, and its slope in $z$ is $-\kappa_x$. Therefore

$$\kappa_x=\frac{6h_f(\sigma_x-\nu\sigma_y)}{Eh^2},\qquad
\kappa_y=\frac{6h_f(\sigma_y-\nu\sigma_x)}{Eh^2}. \tag{3}$$

The pull along $y$ compresses the top of the wafer along $y$. By the Poisson effect the top then expands along $x$, which opposes the bending along $x$. For $\sigma_x=\sigma_y$ this removes the fraction $\nu$ of the curvature. An observer who ignores the transverse pull sees a wafer that bends too little and infers a film that pulls too little.

Equation (3) also shows when the beam form is right. If $\sigma_y=0$, then $\kappa_x=6h_f\sigma_x/(Eh^2)$, and the wafer takes a saddle shape with $\kappa_y=-\nu\kappa_x$. A film etched into tall lines along [100], each much narrower than it is thick, approaches this limit, because the stress across a line relaxes at its free sides. In that case $\sigma_xh_f$ must be read as the force averaged over lines and gaps. The blanket film of the argument is not of this kind.

## Would a real narrow strip behave as a beam?

The strongest defence of step 1 is to cut the strip in earnest, so narrow that nobody would call it a plate. The defence fails as long as the film on it remains equibiaxially stressed. For this the width need not exceed $h$, but it must be several hundred times $h_f$, because the stress across the strip relaxes near its free edges. For the present film this relaxation lowers the effective modulus below $M$ by roughly 2 to 3 percent at a width of $0.5h$ and by roughly 9 percent at $0.1h$.

The proof uses the reciprocal theorem of linear elasticity: for two load systems on one body, the work of the first loads through the second displacements equals the work of the second loads through the first displacements. Let the strip have length $L$ and width $b$.

- Load system A is the pull of the film. It draws the top surface together, so its work through surface strains $\varepsilon_x,\varepsilon_y$ is $-F(\varepsilon_x+\varepsilon_y)bL$. It produces the unknown curvature $\kappa$, averaged along the strip.
- Load system B is a pair of end moments that produce pure bending with curvature $\kappa'$. The stress is $\sigma_x=-E\kappa' z$ alone, so the moment is $E\kappa' bh^3/12$. The strains at the top are $\varepsilon_x=-\kappa' h/2$ and $\varepsilon_y=+\nu\kappa' h/2$.

The loads A do the work $F(1-\nu)\kappa' hbL/2$ through the displacements B. The moments B act through the relative end rotation $\kappa L$ of state A. Equating the two,

$$\frac{E\kappa' bh^3}{12}\,\kappa L=\frac{F(1-\nu)\kappa' hbL}{2}
\quad\Rightarrow\quad \kappa=\frac{6F(1-\nu)}{Eh^2}=\frac{6F}{Mh^2}.$$

The width has dropped out. A numerical energy minimization over the cross-section of long, uniformly bent strips of width $0.5h$, $2h$ and $10h$, with the equibiaxial pull imposed over the whole top face, gave this curvature to within one part in a million. With the transverse pull removed, it gave $6F/(Eh^2)$ to the same accuracy. For a free substrate at small deflection, what selects the modulus is the stress state of the film, not the width of the substrate. A clamp that prevents transverse bending changes the relation.

## The acceptance decision

For a shallow cap the bow is $w_0=\kappa R^2/2$, so

$$\kappa=\frac{2w_0}{R^2}=\frac{2\times90\times10^{-6}\ \text m}{(0.100\ \text m)^2}=0.0180\ \text m^{-1},$$

a radius of curvature of 55.6 m. Equation (1) gives

$$\sigma=\frac{(180.7\times10^9\ \text{Pa})(725\times10^{-6}\ \text m)^2(0.0180\ \text m^{-1})}{6\,(1.0\times10^{-6}\ \text m)}=285\ \text{MPa}.$$

The film exceeds the limit of 250 MPa and should have been rejected. The reported 205.6 MPa must be multiplied by $1/(1-\nu)=1.386$. An increase of 28 percent would reach only about 263 MPa, because 28 percent is the shortfall relative to the correct stress, while the repair is relative to the reported one.

Used in reverse, the beam form errs upwards: for a film known to carry 285 MPa it predicts a bow of 124.7 µm instead of 90 µm. If one laboratory uses the beam form both to infer the stress and to predict the bow of the same kind of wafer, the two errors cancel. Agreement of that sort does not confirm the stress.

## Could the neglected effects rescue the result?

**Film thickness.** Let $t=h_f/h$ and $m=M_f/M$, where $M_f$ is the biaxial modulus of the film. For a film with its hexagonal axis upright, the step that gave $M$ gives $M_f=C_{11}+C_{12}-2C_{13}^2/C_{33}$, which is 482.7 GPa for rough AlN constants. Let $\bar\sigma$ be the mean film stress in the bent state. The film force acts at $(h+h_f)/2$, and the film has a bending stiffness of its own:

$$\bar\sigma h_f\frac{h+h_f}2=\frac{\kappa}{12}\left(Mh^3+M_fh_f^3\right)
\quad\Rightarrow\quad \frac{\bar\sigma}{\sigma}=\frac{1+mt^3}{1+t},$$

where $\sigma$ is the value from (1). This changes the result by $-0.14$ percent.

The stress $\sigma_{\rm flat}$ that the film would have on a rigid flat wafer is larger, since the bending and the in-plane shortening of the wafer relax the film. The strain at mid-film is $-\bar\sigma h_f/(Mh)-\kappa(h+h_f)/2$. Removing it adds $M_f$ times its magnitude:

$$\sigma_{\rm flat}=\bar\sigma(1+mt)+\tfrac12M_f\kappa h(1+t).$$

By (1), $M\kappa h=6t\sigma$, so the last term is $3mt(1+t)\sigma$. To first order in $t$, $\sigma_{\rm flat}/\sigma=1+(4m-1)t$, which is an increase of 1.3 percent here.

**Large deflection.** A flat disc cannot become a spherical cap without stretching. Write the membrane stresses as $\sigma_x=\Phi_{yy}$, $\sigma_y=\Phi_{xx}$, $\sigma_{xy}=-\Phi_{xy}$, with subscripts on $\Phi$ for derivatives; they then satisfy equilibrium. The membrane strains contain $w_x^2/2$, $w_y^2/2$ and, in the shear angle $\gamma$, $w_xw_y$. Eliminating the in-plane displacements leaves

$$\partial_y^2\varepsilon_x+\partial_x^2\varepsilon_y-\partial_x\partial_y\gamma=w_{xy}^2-w_{xx}w_{yy}=-\kappa^2 .$$

With the compliances $s_{11}=1/E$, $s_{12}=-\nu/E$, $s_{44}=1/C_{44}$ this becomes

$$s_{11}(\Phi_{xxxx}+\Phi_{yyyy})+(2s_{12}+s_{44})\Phi_{xxyy}=-\kappa^2 .$$

For $(R^2-r^2)^2$ the three fourth derivatives are 24, 24 and 8, so the solution with a free rim is

$$\Phi=-\frac{E_m\kappa^2}{64}(R^2-r^2)^2,\qquad E_m=\frac{8}{6s_{11}+2s_{12}+s_{44}}=147.5\ \text{GPa}.$$

The stretching energy is half the integral of stress times strain. Two integrations by parts, whose rim terms vanish, turn it into $-\tfrac12h\kappa^2\int\Phi\,dA=\pi hE_m\kappa^4R^6/384$. The bending energy is $\pi R^2Mh^3\kappa^2/12$, and the film contributes $-\pi R^2Fh\kappa$. Setting the derivative of the sum with respect to $\kappa$ to zero,

$$F=\frac{Mh^2\kappa}{6}\left[1+\frac{E_m}{M}\frac{\kappa^2R^4}{16h^2}\right].$$

Let $\kappa$ denote the mean curvature over the wafer. A departure $\delta$ from the spherical shape then has zero mean curvature, is of order $\kappa^3$, and affects the energy only at order $\kappa^6$. At given mean curvature the leading correction is therefore the one shown. With $\kappa R^2\approx2w_0$ it is $(E_m/M)(w_0/2h)^2=0.31$ percent.

The departure also changes the bow, and at the same relative order $\kappa^2$. To estimate this, average the elastic stiffnesses of the wafer over in-plane angles. This gives an isotropic plate with bending stiffness $D$ and Poisson ratio $\bar\nu=0.159$. The balance of vertical forces is $D\nabla^4\delta=h\kappa\nabla^2\Phi$. Its regular solution with zero mean curvature has $\nabla^2\delta=(h\kappa/D)(\Phi-\bar\Phi)$, where $\bar\Phi=-E_m\kappa^2R^4/192$ is the mean of $\Phi$. One integration gives

$$\frac{d\delta}{dr}=-\frac{hE_m\kappa^3}{384D}\left(2R^4r-3R^2r^3+r^5\right),$$

and a second gives $\delta(R)-\delta(0)=-5hE_m\kappa^3R^6/(4608D)$. Equibiaxial bending is unaffected by the averaging, so $D(1+\bar\nu)=Mh^3/12$. The bow is then smaller than $\kappa R^2/2$ by the fraction $\tfrac{5}{48}(1+\bar\nu)(E_m/M)(w_0/h)^2=0.15$ percent, and the stress inferred from the bow must be raised by as much again. The total correction is about 0.5 percent. It grows as the square of the bow and becomes serious when $w_0$ is comparable with $h$.

**Gravity.** A wafer supported at its rim sags under its weight per area $q=\rho gh$. Replace the wafer by the same angle-averaged plate, with bending stiffness $D$ and Poisson ratio $\bar\nu=0.159$. The plate equation $D\nabla^4w=q$, with $w$ counted downwards, has the regular solution $w=qr^4/(64D)+c_2r^2+c_0$. Zero bending moment at the rim, $w''+\bar\nu w'/r=0$, gives $c_2=-qR^2(3+\bar\nu)/[32D(1+\bar\nu)]$, and $w(R)=0$ fixes $c_0$, the sag at the centre:

$$c_0=\frac{(5+\bar\nu)\,qR^4}{64D(1+\bar\nu)}=\frac{3(5+\bar\nu)\,qR^4}{16Mh^3}.$$

The last step uses $D(1+\bar\nu)=Mh^3/12$, which holds because equibiaxial bending is unaffected by the averaging. For $\rho=2330$ kg/m³ the sag is 23.3 µm, and a numerical solution with the full anisotropy gives the same figure. This is 26 percent of the bow change, nearly as large as the error under discussion. In linear plate theory it cancels, apart from about 0.2 µm due to the stiffness and weight that the film adds, if the bow is measured before and after deposition on the same support with the same face up; stretching leaves a remainder below 1 percent of the bow change here. It does not cancel in a single measurement.

**Wafer and film data.** The wafer thickness enters squared, so a deviation from the nominal value matters: at the same bow, a wafer 20 µm thicker than assumed carries a film stress 5.6 percent higher than calculated. Heavy doping, taken roughly as shifts of $-2$ GPa in $C_{11}$ and $+1$ GPa in $C_{12}$, lowers $M$ by 1.8 percent. A measurement at 400 °C evaluated with the modulus for 25 °C overstates the stress by nearly 3 percent, if $M$ falls by a rough 70 ppm/K throughout. A film whose stress varies over the wafer is outside the scope of (1), since one bow value cannot then give the local stress.

For a uniform film, and with the bow taken as a difference, none of the effects estimated here approaches 28 percent, and none brings 285 MPa below the limit.

## Recommendation

Steps 2 and 3 should be replaced by equation (1) with $M\approx180$ GPa (180.7 GPa for the rounded constants used here, about 180.3 GPa for $C_{11}=165.7$ and $C_{12}=63.9$ GPa, which gives 284 MPa), and the acceptance should be withdrawn. The revised report should state the measured wafer thickness, the support used for both bow measurements, and whether the quoted stress is that on the bent wafer or on a rigid flat one. The numerical output below lists the inputs and the sizes of the corrections; its large-deflection line is the part at given mean curvature.

## Values computed for the example and the checks

```
INPUTS (material values are rough)
Si C11: 166 GPa
Si C12: 64 GPa
Si C44: 80 GPa
AlN C11: 400 GPa
AlN C12: 140 GPa
AlN C13: 105 GPa
AlN C33: 385 GPa
wafer thickness: 725 um
film thickness: 1.0 um
wafer radius: 100 mm
bow change: 90 um
chosen stress limit: 250 MPa
MODULI OF SILICON
s11: 7.670 1/TPa
s12: -2.134 1/TPa
E along [100]: 130.4 GPa
nu along [100]: 0.2783
E along [110]: 169.7 GPa
nu along [110]: 0.0606
biaxial modulus M: 180.7 GPa
STRESS FROM BOW
curvature: 0.0180 1/m
radius of curvature: 55.6 m
stress, biaxial form: 284.9 MPa
stress, beam form E100: 205.6 MPa
stress, beam form E110: 267.6 MPa
error with E100: -27.8 %
error with E110: -6.1 %
factor to repair E100 result: 1.386
bow predicted by beam form: 124.7 um
NEGLECTED EFFECTS
AlN biaxial modulus: 482.7 GPa
mean film stress correction: -0.14 %
flat-wafer stress correction: 1.34 %
membrane modulus E_m: 147.5 GPa
large-deflection correction: 0.31 %
Si density, rough: 2330 kg/m3
angle-averaged nu: 0.159
gravity sag, formula: 23.3 um
gravity sag, numerical: 23.3 um
sag / bow change: 25.9 %
thickness tolerance: 20 um
stress change if thicker by it: 5.6 %
doping shift of C11, rough: -2 GPa
doping shift of C12, rough: 1 GPa
change of M by doping: -1.8 %
slope of M, rough: -70 ppm/K
hot measurement at: 400 deg C
reference temperature: 25 deg C
change of M when hot: -2.6 %
```
